# Large-Z Coulomb hole of two-electron ions and its first correction: a numerical check

```python
"""Coulomb hole of two-electron 1s^2 ions for large nuclear charge Z.

Result under test: hole(u) = h_exact(u) - h_HF(u) has its first zero at a/Z,
removes a pair probability q/Z from inside it, and the correlation energy
tends to E2 - E2_HF = -46.7 millihartree.
Symbols: h = density of the interelectronic distance u (one pair);
scaled length = Z * length; lam = 1/Z; scaled energy = energy / Z^2;
s = r1 + r2, t = r1 - r2; E2 = second-order energy;
f = first-order Hartree-Fock orbital divided by the hydrogenic 1s orbital.
All quantities are in hartree atomic units unless a label says otherwise.
"""
import numpy as np
from numpy.polynomial import laguerre as lag
from numpy.polynomial import polynomial as poly
from numpy.polynomial.legendre import leggauss
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import exp1, gamma, gammainc, gammaincc

PI = np.pi


def laguerre_tables(x, degree):
    values = lag.lagvander(x, degree)
    return values, -(np.cumsum(values, axis=1) - values)


class PairBasis:
    """Symmetric polynomials times exp(-s), in x=u-t, y=u+t, z=2(s-u)."""

    def __init__(self, degree):
        self.degree = degree
        self.labels = [(i, j, k) for i in range(degree + 1)
                       for j in range(i, degree - i + 1)
                       for k in range(degree - i - j + 1)]
        x, w = lag.laggauss(degree + 4)
        V, D = laguerre_tables(x, degree)
        X, Y, Z3 = (g.ravel() for g in np.meshgrid(x, x, x, indexing="ij"))
        W = np.einsum("a,b,c->abc", w, w, w).ravel() * PI**2 / 4

        def table(A, B, C):
            rows = []
            for i, j, k in self.labels:
                plane = np.outer(A[:, i], B[:, j]) + np.outer(A[:, j], B[:, i])
                rows.append((plane[:, :, None] * C[:, k]).ravel())
            return np.array(rows)

        P, Px = table(V, V, V), table(D, V, V)
        Py, Pz = table(V, D, V), table(V, V, D)
        u, t = (X + Y) / 2, (Y - X) / 2
        s = u + Z3 / 2
        Ps, Pt, Pu = 2 * Pz - P, Py - Px, Px + Py - 2 * Pz

        def integral(weight, A, B):
            return (A * (W * weight)) @ B.T

        vol = u * (s**2 - t**2)
        cross = (integral(s * (u**2 - t**2), Ps, Pu)
                 + integral(t * (s**2 - u**2), Pt, Pu))
        self.S = integral(vol, P, P)
        self.T = (integral(vol, Ps, Ps) + integral(vol, Pt, Pt)
                  + integral(vol, Pu, Pu) + cross + cross.T)
        self.N = -integral(4 * s * u, P, P)
        self.R = integral(s**2 - t**2, P, P)
        self.square = integral(vol * (s**2 + t**2) / 2, P, P)
        self.c0 = np.zeros(len(self.labels))
        self.c0[0] = 1 / (2 * PI)

    def first_order(self):
        e, v = eigh(self.T + self.N, self.S)
        coupling = v.T @ self.R @ self.c0
        c1 = v[:, 1:] @ (coupling[1:] / (e[0] - e[1:]))
        return e[0], c1, self.c0 @ self.R @ c1

    def ground(self, lam):
        e, v = eigh(self.T + self.N + lam * self.R, self.S)
        return e[0], v[:, 0]

    def evaluator(self, c):
        C = np.zeros((self.degree + 1,) * 3)
        for value, (i, j, k) in zip(c, self.labels):
            C[i, j, k] += value
            C[j, i, k] += value
        return lambda s, t, u: lag.lagval3d(
            *np.broadcast_arrays(u - t, u + t, 2 * (s - u)), C)


def hartree_fock(lam, degree=8):
    """Scaled closed-shell SCF; radial orbital = exp(-r) * sum c_n L_n(2r)."""
    x, w = lag.laggauss(40)
    r = x / 2
    B, dB = laguerre_tables(x, degree)
    G = 2 * dB - B

    def integral(weight, A, C):
        return (A * (w / 2 * weight)[:, None]).T @ C

    S, T = integral(r**2, B, B), integral(r**2, G, G) / 2
    N = -integral(r, B, B)
    c = np.zeros(degree + 1)
    c[0] = 2.0
    for _ in range(70):
        q = lag.lag2poly(c)
        d = poly.polymul(q, q)
        m = np.arange(len(d))
        inner = (d * gamma(m + 3) * gammainc(m + 3, x[:, None])).sum(1) / 8
        outer = (d * gamma(m + 2) * gammaincc(m + 2, x[:, None])).sum(1) / 4
        J = integral(r**2 * (inner / r + outer), B, B)
        _, vec = eigh(T + N + lam * J, S)
        c = vec[:, 0] * np.sign(vec[0, 0])
    parts = np.array([2 * c @ T @ c, 2 * c @ N @ c, c @ J @ c])
    return parts[0] + parts[1] + lam * parts[2], c, parts


def f(r):
    return (5 * r / 8 - 3 * np.expm1(-2 * r) / (16 * r) - np.exp(-2 * r) / 4
            - 3 / 8 * (np.log(r) + exp1(2 * r))
            - 23 / 32 - 3 * np.euler_gamma / 8)


T_NODES, T_WEIGHTS = leggauss(20)
Z_NODES, Z_WEIGHTS = lag.laggauss(20)


def intracule(product, u):
    """Distance density; product = (wave-function product) * exp(2s)."""
    u = np.atleast_1d(np.asarray(u, dtype=float))
    u3 = u[:, None, None]
    t = u3 * T_NODES[None, :, None]
    s = u3 + Z_NODES[None, None, :] / 2
    weight = T_WEIGHTS[:, None] * Z_WEIGHTS[None, :]
    total = (product(s, t, u3) * (s**2 - t**2) * weight).sum(axis=(1, 2))
    return PI**2 / 2 * u**2 * np.exp(-2 * u) * total


def limit_hole(basis, c1):
    pair = basis.evaluator(c1)
    return lambda u: intracule(
        lambda s, t, w: 2 * pair(s, t, w) / PI
        - 2 * (f((s + t) / 2) + f((s - t) / 2)) / PI**2, u)


def finite_hole(basis, c, orbital):
    pair = basis.evaluator(c)
    return lambda u: intracule(
        lambda s, t, w: pair(s, t, w)**2
        - (lag.lagval(s + t, orbital) * lag.lagval(s - t, orbital)
           / (4 * PI))**2, u)


def find_zero(hole, low, high, rising):
    grid = np.linspace(low, high, 80)
    y = hole(grid) * (1 if rising else -1)
    hits = np.flatnonzero((y[:-1] < 0) & (y[1:] >= 0))
    if len(hits) == 0:
        return float("nan")
    k = hits[0]
    return brentq(lambda u: hole(u)[0], grid[k], grid[k + 1], xtol=1e-10)


def panels(low, high, count):
    x, w = leggauss(10)
    edges = np.linspace(low, high, count + 1)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[:-1] + edges[1:])[:, None] / 2
    return (mid + half * x).ravel(), (half * w).ravel()


def inner_hole(hole):
    zero = find_zero(hole, 0.3, 6.0, True)
    u, w = panels(0, zero, 3)
    return zero, -(w @ hole(u))


# Hartree-Fock response: closed forms against quadrature and SCF differences
def radial_mean(g):
    return quad(lambda r: 4 * r**2 * np.exp(-2 * r) * g(r), 0, 40,
                epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def coulomb(r):
    return 1 / r - np.exp(-2 * r) * (1 + 1 / r)


E2_HF = 9 / 32 * np.log(3 / 4) - 13 / 432
assert abs(radial_mean(f)) < 1e-9
assert abs(2 * radial_mean(lambda r: coulomb(r) * f(r)) - E2_HF) < 1e-9
step = 0.02
e_plus, c_plus, _ = hartree_fock(step)
e_minus, c_minus, _ = hartree_fock(-step)
E2_HF_scf = (e_plus + e_minus + 2) / (2 * step**2)
assert abs(E2_HF_scf - E2_HF) < 1e-5
r_test = np.array([0.3, 1.0, 2.0, 3.5])
response = np.exp(-r_test) * lag.lagval(2 * r_test,
                                        (c_plus - c_minus) / (2 * step))
assert np.max(abs(response - 2 * np.exp(-r_test) * f(r_test))) < 2e-3

# Exact first-order pair function in two basis sizes
small, basis = PairBasis(7), PairBasis(9)
_, c1_small, E2_small = small.first_order()
E0, c1, E2 = basis.first_order()
E1 = basis.c0 @ basis.R @ basis.c0
assert abs(E0 + 1) < 1e-9 and abs(E1 - 5 / 8) < 1e-9
assert abs(E2 - E2_small) < 1e-5
Ec_limit = E2 - E2_HF
assert abs(1000 * Ec_limit + 46.7) < 0.05

# One-electron moments agree at first order
assert abs(basis.c0 @ basis.N @ c1
           + 2 * radial_mean(lambda r: f(r) / r)) < 1e-5
assert abs(basis.c0 @ basis.square @ c1
           - 2 * radial_mean(lambda r: f(r) * r**2)) < 1e-5

# Limiting hole: sum rule, energy identity, range and displaced probability
D1, D1_small = limit_hole(basis, c1), limit_hole(small, c1_small)
a, q = inner_hole(D1)
u_in, w_in = panels(0, a, 3)
u_out, w_out = panels(a, 18, 9)
D_in, D_out = D1(u_in), D1(u_out)
assert abs(w_in @ D_in + w_out @ D_out) < 1e-5
half_repulsion = (w_in @ (D_in / u_in) + w_out @ (D_out / u_out)) / 2
assert abs(half_repulsion - Ec_limit) < 5e-6
inverse_in = -(w_in @ (D_in / u_in)) / q
inverse_out = (w_out @ (D_out / u_out)) / q

# Full calculations at finite nuclear charge
rows, partition = {}, {}
for Z in (2, 5, 10, 20, 40):
    e_hf, orbital, hf_parts = hartree_fock(1 / Z)
    e_pair, c = basis.ground(1 / Z)
    zero, removed = inner_hole(finite_hole(basis, c, orbital))
    rows[Z] = (zero, removed, Z**2 * (e_pair - e_hf))
    pair_parts = np.array([c @ M @ c for M in (basis.T, basis.N, basis.R)])
    partition[Z] = (pair_parts - hf_parts) * np.array([Z**2, Z**2, Z])

a_extrapolated = 2 * rows[40][0] - rows[20][0]
q_extrapolated = 2 * 40 * rows[40][1] - 20 * rows[20][1]
Ec_extrapolated = 2 * rows[40][2] - rows[20][2]
assert abs(a_extrapolated / a - 1) < 0.01
assert abs(q_extrapolated / q - 1) < 0.01
assert abs(Ec_extrapolated - Ec_limit) < 5e-5
ratios = partition[40] / rows[40][2]
assert np.max(abs(ratios - np.array([-1, 0, 2]))) < 0.02

hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
bohr_pm = constants.physical_constants["Bohr radius"][0] * 1e12
print(f"E1 (scaled, hartree)                      {E1:.6f}")
print(f"E2 exact, degree 7 (hartree)              {E2_small:.7f}")
print(f"E2 exact, degree 9 (hartree)              {E2:.7f}")
print(f"E2 Hartree-Fock, closed form (hartree)    {E2_HF:.7f}")
print(f"E2 Hartree-Fock, SCF differences (hartree) {E2_HF_scf:.7f}")
print(f"limit of correlation energy (millihartree) {1000*Ec_limit:.3f}")
print(f"limit of correlation energy (eV)          {Ec_limit*hartree_ev:.4f}")
print(f"half integral of D1/x (millihartree)      {1000*half_repulsion:.3f}")
print(f"a = limit of Z * first zero (bohr)        {a:.4f}")
print(f"q = limit of Z * removed pair fraction    {q:.5f}")
print(f"mean 1/x inside the zero (1/bohr)         {inverse_in:.4f}")
print(f"mean 1/x outside the zero (1/bohr)        {inverse_out:.4f}")
print(f"a from Z=20,40 extrapolation (bohr)       {a_extrapolated:.4f}")
print(f"q from Z=20,40 extrapolation              {q_extrapolated:.5f}")
print(f"energy from Z=20,40 (millihartree)        {1000*Ec_extrapolated:.3f}")
for Z, (zero, removed, energy) in rows.items():
    print(f"Z={Z:2d}: zero {zero/Z:.5f} bohr, Z*zero {zero:.4f} bohr, "
          f"removed {removed:.6f}, Z*removed {Z*removed:.5f}, "
          f"Ec {1000*energy:.3f} millihartree")
print(f"Z=10 law: zero (bohr)                     {a/10:.5f}")
print(f"Z=10 law: zero (pm)                       {a/10*bohr_pm:.3f}")
print(f"Z=10 law: removed pair fraction           {q/10:.6f}")
for Z in (10, 40):
    dT, dN, dR = 1000 * partition[Z]
    print(f"Z={Z} exact minus HF (millihartree): kinetic {dT:.3f}, "
          f"nuclear {dN:.3f}, repulsion {dR:.3f}")
for x in (0.5, 1.0, 1.5, 2.0, 3.0, 4.0, 5.0, 6.0, 7.0):
    print(f"D1 at x={x:.1f} bohr (1/bohr): degree 7 {D1_small(x)[0]:.3e}, "
          f"degree 9 {D1(x)[0]:.3e}")
for name, hole in (("degree 7", D1_small), ("degree 9", D1)):
    second = find_zero(hole, a + 0.2, 10.0, False)
    print(f"second zero of D1, {name} (bohr, nan if none) {second:.3f}")
outer_deficit = w_out @ np.maximum(-D_out, 0)
print(f"Z * pair fraction missing beyond first zero {outer_deficit:.3e}")
print("every check passed")
```

Running it gives:

```
E1 (scaled, hartree)                      0.625000
E2 exact, degree 7 (hartree)              -0.1576634
E2 exact, degree 9 (hartree)              -0.1576658
E2 Hartree-Fock, closed form (hartree)    -0.1110032
E2 Hartree-Fock, SCF differences (hartree) -0.1110029
limit of correlation energy (millihartree) -46.663
limit of correlation energy (eV)          -1.2698
half integral of D1/x (millihartree)      -46.663
a = limit of Z * first zero (bohr)        1.7464
q = limit of Z * removed pair fraction    0.08678
mean 1/x inside the zero (1/bohr)         1.4224
mean 1/x outside the zero (1/bohr)        0.3470
a from Z=20,40 extrapolation (bohr)       1.7459
q from Z=20,40 extrapolation              0.08678
energy from Z=20,40 (millihartree)        -46.662
Z= 2: zero 1.07480 bohr, Z*zero 2.1496 bohr, removed 0.046207, Z*removed 0.09241, Ec -42.044 millihartree
Z= 5: zero 0.37688 bohr, Z*zero 1.8844 bohr, removed 0.017675, Z*removed 0.08838, Ec -44.737 millihartree
Z=10: zero 0.18125 bohr, Z*zero 1.8125 bohr, removed 0.008752, Z*removed 0.08752, Ec -45.693 millihartree
Z=20: zero 0.08894 bohr, Z*zero 1.7787 bohr, removed 0.004357, Z*removed 0.08714, Ec -46.177 millihartree
Z=40: zero 0.04406 bohr, Z*zero 1.7623 bohr, removed 0.002174, Z*removed 0.08696, Ec -46.420 millihartree
Z=10 law: zero (bohr)                     0.17464
Z=10 law: zero (pm)                       9.242
Z=10 law: removed pair fraction           0.008678
Z=10 exact minus HF (millihartree): kinetic 45.692, nuclear -0.963, repulsion -90.422
Z=40 exact minus HF (millihartree): kinetic 46.418, nuclear -0.242, repulsion -92.596
D1 at x=0.5 bohr (1/bohr): degree 7 -6.204e-02, degree 9 -6.201e-02
D1 at x=1.0 bohr (1/bohr): degree 7 -8.321e-02, degree 9 -8.321e-02
D1 at x=1.5 bohr (1/bohr): degree 7 -3.006e-02, degree 9 -3.015e-02
D1 at x=2.0 bohr (1/bohr): degree 7 2.448e-02, degree 9 2.450e-02
D1 at x=3.0 bohr (1/bohr): degree 7 4.379e-02, degree 9 4.382e-02
D1 at x=4.0 bohr (1/bohr): degree 7 1.776e-02, degree 9 1.770e-02
D1 at x=5.0 bohr (1/bohr): degree 7 3.547e-03, degree 9 3.562e-03
D1 at x=6.0 bohr (1/bohr): degree 7 2.552e-05, degree 9 4.106e-05
D1 at x=7.0 bohr (1/bohr): degree 7 -2.829e-04, degree 9 -2.860e-04
second zero of D1, degree 7 (bohr, nan if none) 6.024
second zero of D1, degree 9 (bohr, nan if none) 6.038
Z * pair fraction missing beyond first zero 5.689e-04
every check passed
```
